Hydrostatic deformation potential of the Γ25′–Γ2′ gap in a 15-wave model of silicon

PROBLEM

A diamond-structure model of silicon has an assumed lattice constant a = 5.4 Å. Its atoms sit at ±τ, τ = (a/8)(1,1,1), about a bond centre. The potential is local and spin is omitted:

V(K) = S(K) U(K), S(K) = cos(K·τ), U(K) = w(K)/Ω.

Here K also denotes |K|, Ω is the primitive-cell volume, and w is rigid: a fixed function of K. Write U₃, U₈, U₁₁ for U at K² = 3, 8, 11 in units of (2π/a)², and P = K dU/dK at fixed Ω. The assumed values are

K² = 3: U = −2.9 eV, P = 7 eV
K² = 8: U = 0.5 eV, P = 4 eV
K² = 11: U = 1.1 eV, P = 2 eV

U and P at K² = 16, and U(0), are assumed zero. The basis at Γ is 000, the eight {111} and the six {200} waves.

Derive the deformation-potential formula. Find the gap E(Γ2′) − E(Γ25′), taking the lower root of each symmetry, and its derivative with respect to ln Ω. Convert this to a pressure coefficient with the compiled C11 = 165.64 GPa and C12 = 63.94 GPa of silicon (Oses 2018). Finally, find the logarithmic volume derivative of a two-wave gap.

SOLUTION

Comment 1: what is held fixed.
Label the waves by their integer indices. Under strain ε the waves exp(iG·r)/√Ω follow the lattice and stay orthonormal, so the matrix keeps its size. The Hellmann–Feynman theorem then needs the derivatives of the matrix elements alone.

Comment 2: where each term comes from.
To first order, G → (1 − ε)G and Ω → Ω(1 + tr ε). Hence

∂G²/∂ε_ij = −2G_iG_j, ∂K/∂ε_ij = −K_iK_j/K, ∂Ω/∂ε_ij = Ω δ_ij.

The 2 turns ħ²/2m₀ into ħ²/m₀. With K = G − Q and the energy shift written as Σ_ij D_ij ε_ij,

D_ij = −(ħ²/m₀) Σ_G G_iG_j |c_G|² − Σ_GQ c_G* c_Q S(K)[δ_ij U + (K_iK_j/K) dU/dK].

For K = 0 the last term is absent. For a degenerate level, D_ij is a matrix between the partners.

Comment 3: the structure factor.
K·τ is unchanged if the atoms follow the strain. If the atoms at ±τ move by a further ±u, add

Σ_GQ c_G* c_Q U(K)[−sin(K·τ)] K·∂u/∂ε_ij.

Hydrostatic strain keeps the tetrahedral site symmetry, which allows no invariant vector, so u = 0 here.

Comment 4: volume derivatives.
Let a prime on an energy mean d/d ln Ω, which is one third of the trace of D. With t = (ħ²/2m₀)(2π/a)² = 5.16 eV,

t′ = −2t/3 = −3.44 eV, U′ = −(U + P/3),
U₃′ = 0.567 eV, U₈′ = −1.83 eV, U₁₁′ = −1.77 eV.

Comment 5: fifteen waves become two.
S vanishes at K² = 4 and 12. For Γ2′ take the normalised states

½ Σ_{111} sin(G·τ)|G⟩ and (1/√6) Σ_{200} sin(G·τ)|G⟩.

Each {111} wave has three partners at K² = 8 and each {200} wave has four, all contributing +U₈. Between the shells there are 24 links with U₃ and 24 with U₁₁, each weighted 1/(4√6). The matrix is

H₁₁ = 3t + 3U₈, H₂₂ = 4t + 4U₈, H₁₂ = √6(U₃ + U₁₁).

For one Γ25′ partner, with h = Ga/2π, take

½ Σ_{111} h_y h_z cos(G·τ)|G⟩ and (|200⟩ + |−200⟩)/√2.

The three {111} partners now contribute U₈ − 2U₈. Eight links of each kind, weighted 1/(4√2), join the shells:

H₁₁ = 3t − U₈, H₂₂ = 4t, H₁₂ = √2(U₁₁ − U₃).

Comment 6: the levels.
Both matrices have the half-splitting δ = (t + U₈)/2 = 2.83 eV. With A = (H₁₁ + H₂₂)/2, M = H₁₂ and R = √(δ² + M²), the lower root is E = A − R.

Γ25′: M = 5.66 eV, R = 6.32 eV, E = 11.5 eV
Γ2′: M = −4.41 eV, R = 5.24 eV, E = 14.6 eV

The gap is 3.09 eV.

Comment 7: the deformation potentials.
The lower state has weights (1 ± δ/R)/2 and coefficient product −M/(2R). Inserting them gives

E′ = A′ − (δδ′ + MM′)/R.

Γ25′: E′ = −6.99 eV
Γ2′: E′ = −19.5 eV

The gap therefore has dE_g/d ln Ω = −12.5 eV and shrinks on expansion. A nonzero U(0) = w(0)/Ω would add −U(0) to both E′ and cancel in this difference.

Comment 8: pressure.
For a cubic crystal at zero pressure, d ln Ω/dp = −1/B with B = (C11 + 2C12)/3 = 97.8 GPa. The model gap thus has dE_g/dp = −(dE_g/d ln Ω)/B = 128 meV/GPa.

Comment 9: the two-wave gap.
At k = K/2 the waves k and k − K have equal kinetic energy, and hydrostatic strain keeps it equal. The gap is 2|S U|, with S fixed and K ∝ Ω^(−1/3), so

d ln E_g/d ln Ω = −1 − (1/3) d ln|w|/d ln K.

For K² = 3, d ln|w|/d ln K = P/U = −2.41, and the result is −0.195. The −1 comes from the normalisation of U by Ω, the other term from the slope of w.